# Copper film thickness from x-ray reflectivity minima, with refraction included: a program that tests the result

```python
"""Copper film thickness from x-ray reflectivity minima.
Result under test: for a film on a less dense base, the minima obey
    sin(theta_m)^2 = sin(theta_c)^2 + (lambda/(2 d))^2 m^2,  m integer,
with sin(theta_c)^2 = 2 delta, approximately, above the critical angle.
theta: glancing angle; d: film thickness; lambda: wavelength;
n = 1 - delta + i beta: refractive index (time factor exp(-i omega t)).
Lengths are in nm and angles in degrees unless a name says otherwise.
The data are synthetic; the optical constants are rough typical values.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.ndimage import gaussian_filter1d

WAVELENGTH = 0.15406
THICKNESS = 50.0
COPPER = (2.4e-5, 5.5e-7)       # delta, beta
SILICON = (7.6e-6, 1.7e-7)
STEP = 0.0005
GRID = np.arange(0.30, 1.40, STEP)
WINDOW = (0.45, 1.18)


def normal_wavevector(angle, material, wavelength=WAVELENGTH):
    delta, beta = material
    index = 1 - delta + 1j * beta
    cosine = np.cos(np.radians(angle))
    return 2 * np.pi / wavelength * np.sqrt(index**2 - cosine**2 + 0j)


def reflectivity(angle, layers, base, roughness=None, wavelength=WAVELENGTH):
    """Recursive reflectivity; layers run from top to bottom as (d, material)."""
    materials = [(0.0, 0.0)] + [layer[1] for layer in layers] + [base]
    depths = [0.0] + [layer[0] for layer in layers] + [0.0]
    if roughness is None:
        roughness = [0.0] * (len(layers) + 1)
    k = [normal_wavevector(angle, mat, wavelength) for mat in materials]
    r = np.zeros_like(k[0])
    for j in range(len(materials) - 2, -1, -1):
        face = (k[j] - k[j + 1]) / (k[j] + k[j + 1])
        face = face * np.exp(-2 * k[j] * k[j + 1] * roughness[j]**2)
        below = r * np.exp(2j * k[j + 1] * depths[j + 1])
        r = (face + below) / (1 + face * below)
    return np.abs(r)**2


def find_minima(curve, window=WINDOW):
    """Local minima of a curve on GRID, refined by a parabola."""
    i = np.where((curve[1:-1] < curve[:-2]) & (curve[1:-1] <= curve[2:]))[0] + 1
    left, mid, right = curve[i - 1], curve[i], curve[i + 1]
    angle = GRID[i] + 0.5 * STEP * (left - right) / (left - 2 * mid + right)
    return angle[(angle > window[0]) & (angle < window[1])]


def fit_line(angles, first_order):
    """Return thickness, sin(theta_c)^2 and rms angle residual in degrees."""
    orders = first_order + np.arange(len(angles))
    y = np.sin(np.radians(angles))**2
    slope, intercept = np.polyfit(orders**2, y, 1)
    residual = (y - intercept - slope * orders**2) / np.sin(2 * np.radians(angles))
    rms = np.degrees(np.sqrt(np.mean(residual**2)))
    return WAVELENGTH / (2 * np.sqrt(slope)), intercept, rms


def best_order(angles):
    return min(range(1, 9), key=lambda m: fit_line(angles, m)[2])


def order_number(angles, delta):
    s = np.sqrt(np.sin(np.radians(angles))**2 - 2 * delta)
    return 2 * THICKNESS * s / WAVELENGTH


film = [(THICKNESS, COPPER)]

# Reflectivity recursion against direct integration of the wave equation.
worst_ode = 0.0
for angle in (0.35, 0.50, 0.80, 1.10):
    k0 = normal_wavevector(angle, (0.0, 0.0))
    k1 = normal_wavevector(angle, COPPER)
    k2 = normal_wavevector(angle, SILICON)
    wave = solve_ivp(lambda z, u: [u[1], -k1**2 * u[0]], (THICKNESS, 0.0),
                     np.array([1.0 + 0j, 1j * k2]), method="DOP853",
                     rtol=1e-10, atol=1e-12)
    field, slope_field = wave.y[:, -1]
    direct = abs((1j * k0 * field - slope_field)
                 / (1j * k0 * field + slope_field))**2
    recursive = reflectivity(angle, film, SILICON)
    worst_ode = max(worst_ode, abs(direct / recursive - 1))
assert worst_ode < 1e-5

# Fringe law against the minima of the full reflectivity.
exact_minima = find_minima(reflectivity(GRID, film, SILICON))
assert len(exact_minima) == 10
true_orders = order_number(exact_minima, COPPER[0])
integers = np.rint(true_orders)
assert np.array_equal(integers, np.arange(3, 13))
defects = true_orders - integers
assert np.max(np.abs(defects)) < 0.03
clear_film = [(THICKNESS, (COPPER[0], 0.0))]
clear_minima = find_minima(reflectivity(GRID, clear_film, (SILICON[0], 0.0)))
clear_orders = order_number(clear_minima, COPPER[0])
clear_defects = clear_orders - np.rint(clear_orders)
assert len(clear_defects) == 10 and np.max(np.abs(clear_defects)) < 0.03

# A denser base moves the minima to half-integer orders.
dense_minima = find_minima(reflectivity(GRID, film, (4.0e-5, 5e-7)), (0.7, 1.18))
dense_orders = order_number(dense_minima, COPPER[0])
dense_defect = np.max(np.abs(dense_orders - np.floor(dense_orders) - 0.5))
assert len(dense_orders) >= 4 and dense_defect < 0.05

# Effect of absorption on the real part of the wave vector in the film.
a_first = np.sin(np.radians(exact_minima[0]))**2 - 2 * COPPER[0]
phase_change = np.sqrt(a_first + 2j * COPPER[1]).real / np.sqrt(a_first) - 1
phase_formula = COPPER[1]**2 / (2 * a_first**2)
assert abs(phase_change / phase_formula - 1) < 0.02

# The exercise: only rounded angles and the wavelength are used.
angles = np.round(exact_minima, 3)
first = best_order(angles)
fitted, sin2_critical, rms = fit_line(angles, first)
critical = np.degrees(np.arcsin(np.sqrt(sin2_critical)))
reference, reference_sin2, _ = fit_line(exact_minima, 3)
assert first == 3
assert abs(reference / THICKNESS - 1) < 0.002
assert abs(fitted / THICKNESS - 1) < 0.005
assert abs(reference_sin2 / (2 * COPPER[0]) - 1) < 0.02
for trial in (2, 2.5, 3.5, 4):
    assert fit_line(angles, trial)[2] > 3 * rms

sines = np.sin(np.radians(angles))
orders = first + np.arange(len(angles))
two_point = WAVELENGTH / 2 * np.sqrt((orders[-1]**2 - orders[0]**2)
                                     / (sines[-1]**2 - sines[0]**2))
assert abs(two_point / THICKNESS - 1) < 0.01

# Cross-check with delta known and no order assigned.
s_inside = np.sqrt(sines**2 - 2 * COPPER[0])
s_slope, s_start = np.polyfit(np.arange(len(angles)), s_inside, 1)
thickness_known_delta = WAVELENGTH / (2 * s_slope)
order_known_delta = s_start / s_slope
assert abs(thickness_known_delta / THICKNESS - 1) < 0.01
assert abs(order_known_delta - 3) < 0.2

# Uncorrected spacing and the predicted refraction factor.
apparent = WAVELENGTH / (2 * np.diff(sines))
apparent_all = WAVELENGTH * (len(sines) - 1) / (2 * (sines[-1] - sines[0]))
sharp_sines = np.sin(np.radians(exact_minima))
sharp_apparent = WAVELENGTH / (2 * np.diff(sharp_sines))
middle = (sharp_sines[1:] + sharp_sines[:-1]) / 2
predicted = THICKNESS * middle / np.sqrt(middle**2 - 2 * COPPER[0])
assert np.max(np.abs(sharp_apparent / predicted - 1)) < 0.03

# Propagated angle error against random trials.
angle_error = 0.002
x = orders.astype(float)**2
weights = (x - x.mean()) / np.sum((x - x.mean())**2)
y_error = np.sin(2 * np.radians(angles)) * np.radians(angle_error)
slope_error = np.sqrt(np.sum((weights * y_error)**2))
line_slope = (WAVELENGTH / (2 * fitted))**2
thickness_error = fitted * slope_error / (2 * line_slope)
random = np.random.default_rng(7)
noisy = angles + angle_error * random.standard_normal((20000, len(angles)))
noisy_slopes = np.polyfit(x, (np.sin(np.radians(noisy))**2).T, 1)[0]
trial_error = np.std(WAVELENGTH / (2 * np.sqrt(noisy_slopes)))
assert abs(trial_error / thickness_error - 1) < 0.04

# Neglected effects, all passed through the same one-layer analysis.
ideal = reflectivity(GRID, film, SILICON)
second_line = reflectivity(GRID, film, SILICON, wavelength=0.15444)
cases = {
    "roughness 1.0 nm top, 0.5 nm base": find_minima(
        reflectivity(GRID, film, SILICON, [1.0, 0.5])),
    "beam divergence 0.02 deg FWHM": find_minima(
        gaussian_filter1d(ideal, 0.02 / np.sqrt(8 * np.log(2)) / STEP)),
    "K-alpha doublet, weights 2:1": find_minima((2 * ideal + second_line) / 3),
    "angle offset +0.005 deg": exact_minima + 0.005,
    "2 nm copper(I) oxide on top": find_minima(
        reflectivity(GRID, [(2.0, (1.7e-5, 4e-7))] + film, SILICON)),
    "100 nm SiO2 under the film": find_minima(
        reflectivity(GRID, film + [(100.0, (7.1e-6, 9e-8))], SILICON)),
    "3 nm tantalum barrier": find_minima(
        reflectivity(GRID, film + [(3.0, (4.0e-5, 3e-6))], SILICON)),
}
index2 = (1 - COPPER[0] + 1j * COPPER[1])**2
k0 = normal_wavevector(angles[-1], (0.0, 0.0))
k1 = normal_wavevector(angles[-1], COPPER)
r_s = (k0 - k1) / (k0 + k1)
r_p = (index2 * k0 - k1) / (index2 * k0 + k1)
polarization = abs(abs(r_p / r_s) - 1)

print(f"wavelength {WAVELENGTH:.5f} nm; true film thickness {THICKNESS:.1f} nm")
print(f"copper delta {COPPER[0]:.2e}, beta {COPPER[1]:.2e}")
print(f"silicon delta {SILICON[0]:.2e}, beta {SILICON[1]:.2e}")
print("m, angle (deg), 1e5*sin^2, order defect, defect without absorption")
for m, t, s, e, c in zip(orders, angles, sines, defects, clear_defects):
    print(f"{m:3d} {t:7.3f} {1e5 * s**2:9.4f} {e:9.4f} {c:9.4f}")
print("trial first order, thickness (nm), 1e5*intercept, rms residual (deg)")
for trial in (2, 2.5, 3, 3.5, 4):
    d_t, c_t, r_t = fit_line(angles, trial)
    print(f"{trial:4.1f} {d_t:8.3f} {1e5 * c_t:9.4f} {r_t:9.5f}")
print(f"slope of chosen line {line_slope:.5e} (no unit)")
print(f"fitted thickness {fitted:.3f} nm = {10 * fitted:.2f} angstrom")
print(f"fitted critical angle {critical:.4f} deg")
print(f"input critical angle {np.degrees(np.arcsin(np.sqrt(2*COPPER[0]))):.4f} deg")
print(f"fit to unrounded minima {reference:.4f} nm")
print(f"thickness from first and last minima {two_point:.3f} nm")
print(f"known delta: thickness {thickness_known_delta:.3f} nm, "
      f"first order {order_known_delta:.3f}")
print(f"uncorrected thickness, first pair {apparent[0]:.2f} nm")
print(f"refraction prediction for first pair {predicted[0]:.2f} nm")
print(f"uncorrected thickness, last pair {apparent[-1]:.2f} nm")
print(f"refraction prediction for last pair {predicted[-1]:.2f} nm")
print(f"uncorrected thickness, whole range {apparent_all:.2f} nm")
print(f"angle error {angle_error:.3f} deg gives {thickness_error:.3f} nm "
      f"(random trials {trial_error:.3f} nm)")
print(f"absorption: relative change of Re k1 at first minimum {phase_change:.2e}")
print(f"denser base: largest distance from half-integer order {dense_defect:.4f}")
print(f"wave-equation check: largest relative difference {worst_ode:.1e}")
print("neglected effect: thickness shift (nm), chosen order, rms (deg), minima")
for name, case_angles in cases.items():
    m = best_order(case_angles)
    d_case, _, rms_case = fit_line(case_angles, m)
    print(f"{name}: {d_case - reference:+.3f}, {m}, {rms_case:.5f}, "
          f"{len(case_angles)}")
print(f"polarization: relative change of surface amplitude {polarization:.1e}")
print("no test failed")
```

Running it gives:

```
wavelength 0.15406 nm; true film thickness 50.0 nm
copper delta 2.40e-05, beta 5.50e-07
silicon delta 7.60e-06, beta 1.70e-07
m, angle (deg), 1e5*sin^2, order defect, defect without absorption
  3   0.478    6.9599    0.0065    0.0003
  4   0.532    8.6212    0.0044    0.0004
  5   0.594   10.7476    0.0033    0.0005
  6   0.662   13.3491    0.0026    0.0006
  7   0.735   16.4553    0.0022    0.0006
  8   0.810   19.9846    0.0018    0.0006
  9   0.888   24.0185    0.0016    0.0006
 10   0.968   28.5407    0.0014    0.0005
 11   1.049   33.5164    0.0012    0.0005
 12   1.131   38.9604    0.0011    0.0005
trial first order, thickness (nm), 1e5*intercept, rms residual (deg)
 2.0   46.686    6.3677   0.00685
 2.5   48.382    5.6033   0.00315
 3.0   50.027    4.8233   0.00018
 3.5   51.626    4.0304   0.00283
 4.0   53.181    3.2266   0.00528
slope of chosen line 2.37087e-06 (no unit)
fitted thickness 50.027 nm = 500.27 angstrom
fitted critical angle 0.3979 deg
input critical angle 0.3970 deg
fit to unrounded minima 50.0019 nm
thickness from first and last minima 50.032 nm
known delta: thickness 50.094 nm, first order 3.018
uncorrected thickness, first pair 81.73 nm
refraction prediction for first pair 81.01 nm
uncorrected thickness, last pair 53.83 nm
refraction prediction for last pair 53.69 nm
uncorrected thickness, whole range 60.84 nm
angle error 0.002 deg gives 0.084 nm (random trials 0.083 nm)
absorption: relative change of Re k1 at first minimum 3.28e-04
denser base: largest distance from half-integer order 0.0033
wave-equation check: largest relative difference 5.0e-10
neglected effect: thickness shift (nm), chosen order, rms (deg), minima
roughness 1.0 nm top, 0.5 nm base: +0.007, 3, 0.00002, 10
beam divergence 0.02 deg FWHM: +0.018, 3, 0.00017, 10
K-alpha doublet, weights 2:1: -0.041, 3, 0.00001, 10
angle offset +0.005 deg: -0.154, 3, 0.00017, 10
2 nm copper(I) oxide on top: +2.061, 3, 0.00198, 11
100 nm SiO2 under the film: -0.035, 3, 0.00031, 10
3 nm tantalum barrier: +2.446, 3, 0.00080, 11
polarization: relative change of surface amplitude 7.3e-04
no test failed
```
